**Duplicate detection for hafnia polymorphs by distance histograms**

The program compares crystals through smoothed neighbour-distance histograms, resolved by species and divided by the number of formula units. `D` is the relative distance between two histograms (0 to 1), and `tau` is an upper bound on the `D` that two relaxations can show if their atomic errors stay below `U` and their strain errors below `EPS`. It asserts that the six- and twelve-atom cells of tetragonal HfO2 superpose site by site and have equal histograms; the output gives `D` = 2.2e-15. It also asserts that the tetragonal, cubic, monoclinic and polar model geometries are mutually distinct, the closest pair having `D` = 0.2395 against `tau` = 0.0547. A pool of nine disguised and slightly disturbed cells is sorted into four groups. Two artificial stackings with equal pooled histograms but different atomic environments show that equal histograms do not prove identity. The output also shows that `D` grows with the square of a small oxygen shift, so that shifts below about 0.0043 nm escape the first filter. The hafnia geometries are rough rounded values, not computed relaxations.

## Check in Python

```python
"""
Result under test: smoothed, species-resolved neighbour-distance histograms per
formula unit do not depend on the cell chosen. Six- and twelve-atom cells of
tetragonal HfO2 therefore coincide. Equal histograms are necessary, not
sufficient, for identity, so atomic environments are compared as well.

Symbols: R cutoff, SIGMA Gaussian width, w(r)=(1-r^2/R^2)^2 cutoff weight,
D relative histogram distance (0 to 1), tau largest D allowed for duplicates,
U largest atomic error, EPS largest strain error of one relaxation.
A structure is (lattice rows in nm, fractional positions, species), with
species 0 = Hf (or A) and 1 = O (or B). All lengths are in nm.
The hafnia geometries are rough rounded values, not computed relaxations.
"""
import itertools
import math
import numpy as np
from scipy.optimize import brentq, linear_sum_assignment
from scipy.spatial.distance import cdist

R, SIGMA = 0.60, 0.010
U, EPS = 0.00005, 0.0001
STEP = 0.002
GRID = np.arange(0.05, 0.70, STEP)
rng = np.random.default_rng(12)


def weight(r):
    return np.clip(1 - (np.asarray(r) / R) ** 2, 0, None) ** 2


def weight_slope(r):
    r = np.asarray(r)
    return -4 * r / R**2 * np.clip(1 - (r / R) ** 2, 0, None)


def gauss(x, s=SIGMA):
    return np.exp(-0.5 * (x / s) ** 2) / (s * math.sqrt(2 * math.pi))


def slope_norm(w, dw):
    return np.sqrt(dw**2 / (2 * math.sqrt(math.pi) * SIGMA)
                   + w**2 / (4 * math.sqrt(math.pi) * SIGMA**3))


def neighbours(structure, nearest_only=False):
    """For each atom, arrays of distances to species 0 and species 1."""
    lattice, frac, species = structure
    frac = frac % 1.0
    reach = R + 0.01
    heights = 1 / np.linalg.norm(np.linalg.inv(lattice), axis=0)
    n = np.ceil(reach / heights).astype(int) + 1
    shifts = np.array(list(itertools.product(*[range(-k, k + 1) for k in n])))
    result = []
    for i in range(len(frac)):
        vec = (frac[:, None, :] - frac[i] + shifts[None]) @ lattice
        r = np.linalg.norm(vec, axis=2)
        lists = []
        for s in (0, 1):
            if nearest_only:
                others = (species == s) & (np.arange(len(frac)) != i)
                q = r[others].min(axis=1) if others.any() else np.array([])
            else:
                q = r[species == s].ravel()
            lists.append(q[(q > 1e-6) & (q < reach)])
        result.append(lists)
    return result


def fingerprint(structure, nearest_only=False):
    """Pooled histograms, atomic rows, atomic error bounds, species, N."""
    species = structure[2]
    units = int(np.sum(species == 0))
    rows = np.zeros((len(species), 2, len(GRID)))
    bounds = np.zeros(len(species))
    for i, lists in enumerate(neighbours(structure, nearest_only)):
        for s in (0, 1):
            r = lists[s]
            rows[i, s] = weight(r) @ gauss(GRID[None, :] - r[:, None])
            delta = 4 * U + 2 * EPS * (r + 2 * U) / (1 - EPS)
            w_max = weight(r - delta)
            dw_max = np.abs(weight_slope(r)) + 8 / R**2 * delta
            bounds[i] += np.sum(delta * slope_norm(w_max, dw_max))
    pooled = np.array([rows[species == s].sum(axis=0) for s in (0, 1)]) / units
    return pooled, rows, bounds, species, units


def norm(h):
    return math.sqrt(np.sum(h**2) * STEP)


def relative_distance(h1, h2):
    return norm(h1 - h2) / math.hypot(norm(h1), norm(h2))


def compare(f1, f2):
    """Return D, tau and whether all atomic environments can be matched."""
    d = relative_distance(f1[0], f2[0])
    limit = min(f1[2].sum() / f1[4], f2[2].sum() / f2[4])
    tau = limit / math.hypot(norm(f1[0]), norm(f2[0]))
    common = math.gcd(f1[4], f2[4])
    matched = True
    for s in (0, 1):
        packs = []
        for f, copies in ((f1, f2[4] // common), (f2, f1[4] // common)):
            sel = f[3] == s
            flat = f[1][sel].reshape(int(sel.sum()), -1) * math.sqrt(STEP)
            packs.append((np.tile(flat, (copies, 1)), np.tile(f[2][sel], copies)))
        (x, bx), (y, by) = packs
        bad = (cdist(x, y) > np.minimum(bx[:, None], by[None]) + 1e-9).astype(int)
        a, b = linear_sum_assignment(bad)
        matched = matched and bad[a, b].sum() == 0
    return d, tau, bool(matched)


# ---------- structures ----------
def make(lattice, hf, ox):
    return (np.array(lattice, float), np.array(list(hf) + list(ox), float),
            np.array([0] * len(hf) + [1] * len(ox)))


A_T, C_T, SHIFT = 0.36, 0.52, 0.026


def tetra6(shift=SHIFT, c=C_T):
    f = shift / c
    return make(np.diag([A_T, A_T, c]), [(0, 0, 0), (.5, .5, .5)],
                [(.5, 0, .25 + f), (.5, 0, .75 + f),
                 (0, .5, .25 - f), (0, .5, .75 - f)])


def tetra12():
    """Fluorite cell with oxygen columns displaced in a checkerboard."""
    side = math.sqrt(2) * A_T
    ox = [(.25 + i / 2, .25 + j / 2, .25 + k / 2 + (-1) ** (i + j) * SHIFT / C_T)
          for i, j, k in itertools.product((0, 1), repeat=3)]
    return make(np.diag([side, side, C_T]),
                [(0, 0, 0), (.5, .5, 0), (.5, 0, .5), (0, .5, .5)], ox)


A_C = 0.51
cubic = make(A_C / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]]),
             [(0, 0, 0)], [(.25, .25, .25), (.75, .75, .75)])


def mono_sites(p):
    x, y, z = p
    return [(x, y, z), (-x, y + .5, .5 - z), (-x, -y, -z), (x, .5 - y, z + .5)]


def polar_sites(p):
    x, y, z = p
    return [(x, y, z), (-x, -y, z + .5), (x + .5, -y, z), (.5 - x, y, z + .5)]


M_A, M_B, M_C, BETA = 0.512, 0.517, 0.529, 99.2
beta = math.radians(BETA)
mono = make([[M_A, 0, 0], [0, M_B, 0],
             [M_C * math.cos(beta), 0, M_C * math.sin(beta)]],
            mono_sites((.28, .04, .21)),
            mono_sites((.07, .33, .35)) + mono_sites((.45, .76, .48)))
O_A, O_B, O_C = 0.523, 0.501, 0.504
polar = make(np.diag([O_A, O_B, O_C]), polar_sites((.03, .27, .25)),
             polar_sites((.36, .07, .11)) + polar_sites((.23, .54, .00)))


def double(structure):
    lattice, frac, species = structure
    big = lattice * np.array([[2], [1], [1]])
    half = frac * np.array([.5, 1, 1])
    return big, np.vstack([half, half + [.5, 0, 0]]), np.tile(species, 2)


def disguise(structure):
    """Rotate, shift the origin and reorder the atoms."""
    lattice, frac, species = structure
    q, _ = np.linalg.qr(rng.normal(size=(3, 3)))
    order = rng.permutation(len(frac))
    return lattice @ q, (frac + rng.random(3))[order], species[order]


def scatter(structure):
    """Bounded strain and atomic errors of one imperfect relaxation."""
    lattice, frac, species = structure
    e = rng.normal(size=(3, 3))
    e = e + e.T
    e *= EPS / np.linalg.norm(e, 2)
    new = lattice @ (np.eye(3) + e)
    move = rng.normal(size=frac.shape)
    move *= U * rng.random((len(frac), 1)) / np.linalg.norm(move, axis=1)[:, None]
    return new, frac + move @ np.linalg.inv(new), species


t6, t12 = tetra6(), tetra12()
f6, f12 = fingerprint(t6), fingerprint(disguise(t12))

# ---------- explicit superposition of the two tetragonal cells ----------
h = math.sqrt(0.5)
turn = np.array([[h, h, 0], [-h, h, 0], [0, 0, 1]])
cell_map = t12[0] @ turn.T @ np.linalg.inv(t6[0])
assert np.allclose(cell_map, np.round(cell_map), atol=1e-12)
index = abs(np.linalg.det(cell_map))
assert abs(index - 2) < 1e-12
sites = t12[1] @ cell_map
hits = np.zeros(6, int)
for p, s in zip(sites, t12[2]):
    gap = p - t6[1]
    same = (np.abs(gap - np.round(gap)).max(axis=1) < 1e-10) & (t6[2] == s)
    assert same.sum() == 1
    hits += same
assert np.all(hits == 2)

# ---------- geometry, norms and slope from independent calculations ----------
short = math.sqrt(A_T**2 / 4 + (C_T / 4 - SHIFT) ** 2)
long = math.sqrt(A_T**2 / 4 + (C_T / 4 + SHIFT) ** 2)
for lists, s in zip(neighbours(t12), t12[2]):
    if s == 0:
        assert np.allclose(np.sort(lists[1])[:8], [short] * 4 + [long] * 4)
coordination = {}
for name, st in (("tetragonal", t6), ("cubic", cubic),
                 ("monoclinic", mono), ("polar", polar)):
    counts = {int(np.sum(q[1] < 0.26))
              for q, s in zip(neighbours(st), st[2]) if s == 0}
    assert len(counts) == 1
    coordination[name] = counts.pop()
assert list(coordination.values()) == [8, 8, 7, 7]

pair_sum = 0.0
lists6 = neighbours(t6)
for s1, s2 in itertools.product((0, 1), repeat=2):
    r = np.concatenate([lists6[i][s2] for i in range(6) if t6[2][i] == s1])
    ww = weight(r)
    pair_sum += ww @ gauss(r[:, None] - r[None], math.sqrt(2) * SIGMA) @ ww / 4
assert abs(norm(f6[0]) ** 2 / pair_sum - 1) < 1e-8
for r in (0.22, 0.36, 0.55):
    e = 1e-6
    difference = (weight(r + e) * gauss(GRID - r - e)
                  - weight(r - e) * gauss(GRID - r + e)) / (2 * e)
    assert abs(norm(difference) / slope_norm(weight(r), weight_slope(r)) - 1) < 1e-5

# ---------- coincidence, and two ways to spoil it ----------
d_clean, tau_t, match_clean = compare(f6, f12)
assert d_clean < 1e-10 and match_clean
d_raw = relative_distance(f6[0] * f6[4], f12[0] * f12[4])
d_nearest = relative_distance(fingerprint(t6, True)[0], fingerprint(t12, True)[0])
assert d_raw > tau_t and d_nearest > tau_t

trials = []
for _ in range(30):
    result = compare(fingerprint(scatter(t6)), fingerprint(disguise(scatter(t12))))
    assert result[0] <= result[1] and result[2]
    trials.append(result[0])


def hard_histogram(structure):
    edges = np.arange(0, 62) * 0.01
    out = np.zeros((2, 2, 61))
    for lists, s in zip(neighbours(structure), structure[2]):
        for k in (0, 1):
            out[s, k] += np.histogram(lists[k], edges, weights=weight(lists[k]))[0]
    return out / np.sum(structure[2] == 0)


def scaled(structure, factor):
    return structure[0] * factor, structure[1], structure[2]


lo, hi = scaled(t6, 1 - 1e-6), scaled(t6, 1 + 1e-6)
d_hard = relative_distance(hard_histogram(lo), hard_histogram(hi))
d_smooth = relative_distance(fingerprint(lo)[0], fingerprint(hi)[0])
assert d_hard > 0.1 and d_smooth < 1e-3

# ---------- different phases and a mixed pool ----------
parents = {"tetragonal": t6, "cubic": cubic, "monoclinic": mono, "polar": polar}
prints = {k: fingerprint(v) for k, v in parents.items()}
phase_table = []
for a, b in itertools.combinations(parents, 2):
    d, tau, _ = compare(prints[a], prints[b])
    assert d > tau, (a, b, d, tau)
    phase_table.append((a, b, d, tau))
inverted = (polar[0], -polar[1], polar[2])
pool = [("tetragonal", t6), ("tetragonal", t12), ("tetragonal", double(t12)),
        ("cubic", cubic), ("cubic", double(cubic)),
        ("monoclinic", mono), ("monoclinic", double(mono)),
        ("polar", polar), ("polar", inverted)]
pool = [(name, fingerprint(disguise(scatter(st)))) for name, st in pool]
inside, outside = [], []
for (n1, p1), (n2, p2) in itertools.combinations(pool, 2):
    d, tau, matched = compare(p1, p2)
    assert (d <= tau and matched) == (n1 == n2), (n1, n2, d, tau, matched)
    (inside if n1 == n2 else outside).append(d / tau)
unassigned, groups = set(range(len(pool))), 0
while unassigned:
    first = min(unassigned)
    members = set()
    for j in unassigned:
        d, tau, matched = compare(pool[first][1], pool[j][1])
        if d <= tau and matched:
            members.add(j)
    unassigned -= members
    groups += 1
assert groups == 4


# ---------- artificial AB2 stackings: equal pooled histograms ----------
LAYER = 0.20


def stacking(a_layers):
    a = [(0, 0, k / 12) for k in a_layers]
    b = [(0, 0, k / 12) for k in range(12) if k not in a_layers]
    return make(np.diag([A_T, A_T, 12 * LAYER]), a, b)


s1, s2, s3 = [fingerprint(stacking(x))
              for x in ((0, 1, 4, 6), (0, 1, 3, 7), (0, 3, 6, 9))]
d_twin, tau_twin, match_twin = compare(s1, s2)
assert d_twin < 1e-10 and not match_twin
d_blind = relative_distance(s1[0].sum(axis=(0, 1)), s3[0].sum(axis=(0, 1)))
d_resolved, tau_resolved, _ = compare(s1, s3)
assert d_blind < 1e-10 and d_resolved > tau_resolved

# ---------- weak distortions and neglected lattice changes ----------
flat = fingerprint(tetra6(0.0))


def shift_distance(x):
    return compare(fingerprint(tetra6(x)), flat)


small = 0.0005
ratio_shift = shift_distance(2 * small)[0] / shift_distance(small)[0]
stretch = [relative_distance(fingerprint(tetra6(0.0, C_T + x))[0], flat[0])
           for x in (small, 2 * small)]
ratio_c = stretch[1] / stretch[0]
assert abs(ratio_shift - 4) < 0.2 and abs(ratio_c - 2) < 0.1


def excess(x):
    d, tau, _ = shift_distance(x)
    return d - tau


resolved_shift = brentq(excess, 0.0001, SHIFT)
EXPANSION, HEATING, MISMATCH = 1e-5, 300.0, 0.01
thermal = EXPANSION * HEATING
d_thermal, tau_thermal, _ = compare(f6, fingerprint(scaled(t6, 1 + thermal)))
d_mismatch, tau_mismatch, _ = compare(f6, fingerprint(scaled(t6, 1 + MISMATCH)))
assert d_mismatch > tau_mismatch

# ---------- output ----------
print(f"cutoff R = {R:.2f} nm; Gaussian width = {SIGMA:.3f} nm; grid step = {STEP:.3f} nm")
print(f"atomic error limit = {U:.5f} nm; strain error limit = {EPS:.4f} (no unit)")
print(f"tetragonal a, c, oxygen shift = {A_T:.3f}, {C_T:.3f}, {SHIFT:.3f} nm")
print(f"twelve-atom cell side = {t12[0][0, 0]:.4f} nm; cubic side = {A_C:.3f} nm")
print(f"monoclinic a, b, c = {M_A:.3f}, {M_B:.3f}, {M_C:.3f} nm; beta = {BETA:.1f} deg")
print(f"polar orthorhombic a, b, c = {O_A:.3f}, {O_B:.3f}, {O_C:.3f} nm")
print(f"tetragonal Hf-O: four at {short:.4f} nm, four at {long:.4f} nm")
print("O neighbours of Hf within 0.26 nm:", coordination)
print(f"cell index = {index:.0f}; hits on each primitive site = {hits.tolist()}")
print(f"six/twelve atoms, clean: D = {d_clean:.1e}; tau = {tau_t:.4f} (no unit)")
print(f"six/twelve atoms, 30 scattered pairs: largest D = {max(trials):.4f}")
print(f"without division by formula units: D = {d_raw:.4f}")
print(f"with nearest images only: D = {d_nearest:.4f}")
print(f"scale 1-1e-6 against 1+1e-6: hard bins (0.01 nm) D = {d_hard:.4f}")
print(f"same pair, smoothed histogram: D = {d_smooth:.2e}")
for a, b, d, tau in phase_table:
    print(f"{a} / {b}: D = {d:.4f}, tau = {tau:.4f}")
print(f"mixed pool: {len(pool)} entries, {groups} groups")
print(f"largest D/tau inside a phase = {max(inside):.3f}")
print(f"smallest D/tau between phases = {min(outside):.3f}")
print(f"artificial stackings: layer spacing = {LAYER:.2f} nm")
print(f"stackings 0,1,4,6 / 0,1,3,7: D = {d_twin:.1e}, environments match: {match_twin}")
print(f"stackings 0,1,4,6 / 0,3,6,9: species-blind D = {d_blind:.1e}")
print(f"same pair, species-resolved: D = {d_resolved:.4f}, tau = {tau_resolved:.4f}")
print(f"doubling a {small:.4f} nm oxygen shift multiplies D by {ratio_shift:.3f}")
print(f"doubling a {small:.4f} nm change of c multiplies D by {ratio_c:.3f}")
print(f"smallest oxygen shift resolved by first filter = {resolved_shift:.5f} nm")
print(f"rough expansion coefficient = {EXPANSION:.0e} 1/K; heating = {HEATING:.0f} K")
print(f"thermal strain = {100 * thermal:.2f} %: D = {d_thermal:.4f}, tau = {tau_thermal:.4f}")
print(f"lattice mismatch = {100 * MISMATCH:.1f} %: D = {d_mismatch:.4f}, tau = {tau_mismatch:.4f}")
print("done: every assertion held")
```

Running it gives:

```
cutoff R = 0.60 nm; Gaussian width = 0.010 nm; grid step = 0.002 nm
atomic error limit = 0.00005 nm; strain error limit = 0.0001 (no unit)
tetragonal a, c, oxygen shift = 0.360, 0.520, 0.026 nm
twelve-atom cell side = 0.5091 nm; cubic side = 0.510 nm
monoclinic a, b, c = 0.512, 0.517, 0.529 nm; beta = 99.2 deg
polar orthorhombic a, b, c = 0.523, 0.501, 0.504 nm
tetragonal Hf-O: four at 0.2079 nm, four at 0.2382 nm
O neighbours of Hf within 0.26 nm: {'tetragonal': 8, 'cubic': 8, 'monoclinic': 7, 'polar': 7}
cell index = 2; hits on each primitive site = [2, 2, 2, 2, 2, 2]
six/twelve atoms, clean: D = 2.2e-15; tau = 0.0489 (no unit)
six/twelve atoms, 30 scattered pairs: largest D = 0.0015
without division by formula units: D = 0.4472
with nearest images only: D = 0.4222
scale 1-1e-6 against 1+1e-6: hard bins (0.01 nm) D = 0.3510
same pair, smoothed histogram: D = 2.74e-05
tetragonal / cubic: D = 0.4499, tau = 0.0427
tetragonal / monoclinic: D = 0.5501, tau = 0.0512
tetragonal / polar: D = 0.4551, tau = 0.0518
cubic / monoclinic: D = 0.6406, tau = 0.0440
cubic / polar: D = 0.5823, tau = 0.0452
monoclinic / polar: D = 0.2395, tau = 0.0547
mixed pool: 9 entries, 4 groups
largest D/tau inside a phase = 0.019
smallest D/tau between phases = 4.376
artificial stackings: layer spacing = 0.20 nm
stackings 0,1,4,6 / 0,1,3,7: D = 1.2e-15, environments match: False
stackings 0,1,4,6 / 0,3,6,9: species-blind D = 7.6e-17
same pair, species-resolved: D = 0.1711, tau = 0.0439
doubling a 0.0005 nm oxygen shift multiplies D by 3.990
doubling a 0.0005 nm change of c multiplies D by 1.999
smallest oxygen shift resolved by first filter = 0.00427 nm
rough expansion coefficient = 1e-05 1/K; heating = 300 K
thermal strain = 0.30 %: D = 0.0410, tau = 0.0486
lattice mismatch = 1.0 %: D = 0.1356, tau = 0.0480
done: every assertion held
```
